\section*{One- and two-body elements of the transformed Hamiltonian}

\textbf{Problem.} Let $\bar H=\mathrm{e}^{-T}H\mathrm{e}^{T}$, where $T=T_2$ consists of double excitations from a single determinant. (a) Show that the commutator expansion of $\bar H$ ends at the fourfold commutator. (b) Find a rule that brings $\bar H$ to normal order. (c) Derive its scalar and one-body elements. (d) Derive its two-body elements. (e) Derive its matrix between singly excited determinants. (f) Evaluate this matrix for the $\pi$ system of butadiene in the Pariser--Parr--Pople (PPP) model.

\subsection*{Premises and conventions}

The electrons move in a finite orthonormal set of spin orbitals, and the reference $\Phi$ is one normalised determinant. The labels $i,j,m,n$ denote occupied spin orbitals, $a,b,e,f$ virtual ones and $p,q,r,s$ either kind. The creation operator of spin orbital $p$ is written $p^\dagger$ and its annihilation operator $p$; they obey the fermion anticommutation relations. A summation sign without limits covers every label that occurs twice in its term.

The operators $a^\dagger$ and $i$ create a particle and a hole, and are called quasi-creators. The operators $a$ and $i^\dagger$ annihilate $\Phi$, and are called quasi-annihilators. Any two quasi-creators anticommute, and so do any two quasi-annihilators. Braces denote normal order: the quasi-creators are moved to the left, with the sign of the permutation. Operators therefore anticommute inside braces.

The Hamiltonian has a one-electron part $h_{pq}$ and a two-electron part $\langle pq\|rs\rangle=\langle pq|rs\rangle-\langle pq|sr\rangle$, where the first electron occupies $p$ and $r$ in $\langle pq|rs\rangle$. By Wick's theorem,
\begin{equation}
H=E_0+\sum f_{pq}\{p^\dagger q\}+\tfrac14\sum\langle pq\|rs\rangle\{p^\dagger q^\dagger sr\},
\label{eq:H}
\end{equation}
with $E_0=\langle\Phi|H|\Phi\rangle$ and the Fock matrix $f_{pq}=h_{pq}+\sum_m\langle pm\|qm\rangle$. The cluster operator is
\begin{equation}
T=\tfrac14\sum t_{ij}^{ab}\,a^\dagger b^\dagger ji,\qquad t_{ij}^{ab}=-t_{ji}^{ab}=-t_{ij}^{ba}.
\label{eq:T}
\end{equation}
Parts (a) to (e) put no further condition on the amplitudes or on the Fock matrix. The elements sought are the coefficients in
\begin{equation}
\bar H=E+\sum F_{pq}\{p^\dagger q\}+\tfrac14\sum W_{pqrs}\{p^\dagger q^\dagger sr\}+\bar H_{\ge3},
\label{eq:def}
\end{equation}
where $W_{pqrs}$ is antisymmetric in $p,q$ and in $r,s$, and $\bar H_{\ge3}$ collects the normal-ordered strings of six or more operators. The antisymmetriser is defined by $P(ij)X_{ij}=X_{ij}-X_{ji}$.

\subsection*{(a) Termination of the expansion}

Each term of $T$ is a product of four quasi-creators, so $T$ commutes with every quasi-creator. For the two kinds of quasi-annihilator, the anticommutation relations give
\begin{equation}
[e,a^\dagger b^\dagger ji]=(\delta_{ea}b^\dagger-\delta_{eb}a^\dagger)ji,\qquad
[m^\dagger,a^\dagger b^\dagger ji]=a^\dagger b^\dagger(\delta_{mj}i-\delta_{mi}j).
\label{eq:basic}
\end{equation}
Thus, for any quasi-annihilator $x$, the commutator $[x,T]$ consists of quasi-creators and itself commutes with $T$.

Apart from its coefficient, each term of \eqref{eq:H} has the form $Qx_1\cdots x_k$, where $Q$ is a product of quasi-creators and $k\le4$. The product rule for commutators gives
\begin{equation}
[Qx_1\cdots x_k,T]=\sum_{l=1}^{k}Qx_1\cdots x_{l-1}[x_l,T]\,x_{l+1}\cdots x_k .
\end{equation}
Every term on the right has $k-1$ quasi-annihilators. After $k$ commutators none is left, and the next commutator vanishes. Since $k\le4$, the Baker--Campbell--Hausdorff expansion is
\begin{equation}
\begin{split}
\bar H={}&H+[H,T]+\tfrac12[[H,T],T]+\tfrac16[[[H,T],T],T]\\
&+\tfrac1{24}[[[[H,T],T],T],T].
\end{split}
\label{eq:bch}
\end{equation}
The fourfold commutator comes from the strings $m^\dagger n^\dagger fe$, with all four operators replaced according to \eqref{eq:basic}. It creates six particles and six holes, so it vanishes if there are fewer than six occupied or fewer than six virtual spin orbitals.

\subsection*{(b) The rule for normal ordering}

For an ordered group $\Gamma$ of $|\Gamma|$ quasi-annihilators, define $T[\Gamma]$ recursively by
\begin{equation}
T[x]=[x,T],\qquad T[x\Gamma]=x\,T[\Gamma]-(-1)^{|\Gamma|}\,T[\Gamma]\,x .
\label{eq:rec}
\end{equation}
Each step removes one quasi-creator, so $T[\Gamma]$ consists of strings of $4-|\Gamma|$ quasi-creators. Because the quasi-annihilators anticommute, $T[\Gamma]$ changes sign when two members of $\Gamma$ are exchanged. Equations \eqref{eq:T} and \eqref{eq:basic} give the first line below, in which the two Kronecker terms are equal by the antisymmetry of the amplitudes. The other entries follow from \eqref{eq:rec}, with a minus sign for each operator that $x$ passes:
\begin{equation}
\begin{aligned}
T[e]&=\tfrac12\sum t_{ij}^{eb}\,b^\dagger ji, &
T[m^\dagger]&=\tfrac12\sum t_{im}^{ab}\,a^\dagger b^\dagger i,\\
T[fe]&=\tfrac12\sum t_{ij}^{ef}\,ji, &
T[m^\dagger n^\dagger]&=\tfrac12\sum t_{mn}^{ab}\,a^\dagger b^\dagger,\\
T[m^\dagger e]&=\sum t_{mj}^{eb}\,b^\dagger j, &
T[m^\dagger fe]&=\sum t_{im}^{ef}\,i,\\
T[m^\dagger n^\dagger e]&=\sum t_{mn}^{eb}\,b^\dagger, &
T[m^\dagger n^\dagger fe]&=t_{mn}^{ef}.
\end{aligned}
\label{eq:table}
\end{equation}

By part (a), the transformation leaves a quasi-creator unchanged and turns $x$ into $x+T[x]$. Inserting $\mathrm{e}^{T}\mathrm{e}^{-T}$ between neighbouring factors gives
\begin{equation}
\mathrm{e}^{-T}Qx_1\cdots x_k\,\mathrm{e}^{T}=Q\,(x_1+T[x_1])\cdots(x_k+T[x_k]).
\end{equation}
To reach normal order, move each $x$ to the right with \eqref{eq:rec}. At every factor $T[\Gamma]$ it either passes, with the sign $(-1)^{|\Gamma|}$, or joins the group. Each division of the quasi-annihilators into disjoint groups and survivors arises once. The sign for passing $T[\Gamma]$ equals the sign for passing the members of $\Gamma$ themselves.

\textbf{Rule.} The transform of a normal-ordered string is the sum over all choices of disjoint groups among its quasi-annihilators, including the choice of no group. For each choice, permute the operators inside the braces so that each group stands together, attach the sign of the permutation, and replace each group $\Gamma$ by $T[\Gamma]$.

The choice of no group returns $H$. If a string of $L$ operators has $l$ groups with $k$ members in all, the resulting string has $L+4l-2k$ operators. For the Fock term, $L=2$, the choice $(l,k)=(1,2)$ gives a one-body string and $(1,1)$ a two-body string. For the interaction, $L=4$, the choice $(1,4)$ gives a scalar, $(1,3)$ a one-body string, and $(1,2)$ and $(2,4)$ two-body strings. Every other choice with $l\ge1$ belongs to $\bar H_{\ge3}$.

The parts of the interaction that change $E$, $F$ or $W$ are therefore those with at least two quasi-annihilators:
\begin{equation}
\begin{aligned}
V_1&=\tfrac14\sum\langle mn\|ij\rangle\{m^\dagger n^\dagger ji\}, &
V_2&=\tfrac14\sum\langle ab\|ef\rangle\{a^\dagger b^\dagger fe\},\\
V_3&=\sum\langle mb\|ej\rangle\{m^\dagger b^\dagger je\}, &
V_4&=\tfrac12\sum\langle am\|ef\rangle\{a^\dagger m^\dagger fe\},\\
V_5&=\tfrac12\sum\langle mn\|ie\rangle\{m^\dagger n^\dagger ei\}, &
V_6&=\tfrac14\sum\langle mn\|ef\rangle\{m^\dagger n^\dagger fe\}.
\end{aligned}
\end{equation}
The prefactor $\tfrac14$ is doubled for each index pair that holds one occupied and one virtual label, because that pair has two equivalent orders. The blocks of $W$ in \eqref{eq:def} carry the same prefactors. Choices of groups related by $m\leftrightarrow n$ or $e\leftrightarrow f$ give equal terms, since the string and the integral both change sign. Such choices are written once below and multiplied by their number.

\subsection*{(c) Scalar and one-body elements}

The scalar comes from $V_6$ with all four operators in one group:
\begin{equation}
E=E_0+\tfrac14\sum\langle mn\|ef\rangle\,t_{mn}^{ef}.
\label{eq:E}
\end{equation}
A group of three in $V_6$ leaves one virtual operator (two choices) or one occupied operator (two choices). With \eqref{eq:table},
\begin{align}
\tfrac12\sum\langle mn\|ef\rangle\{T[m^\dagger n^\dagger f]\,e\}&=\tfrac12\sum\langle mn\|ef\rangle\,t_{mn}^{fa}\{a^\dagger e\},\\
\tfrac12\sum\langle mn\|ef\rangle\{m^\dagger\,T[n^\dagger fe]\}&=\tfrac12\sum\langle mn\|ef\rangle\,t_{in}^{ef}\{m^\dagger i\}.
\end{align}
Adding the Fock matrix and using $t_{mn}^{fa}=-t_{mn}^{af}$ gives
\begin{align}
F_{ae}&=f_{ae}-\tfrac12\sum t_{mn}^{af}\langle mn\|ef\rangle,\label{eq:Fvv}\\
F_{mi}&=f_{mi}+\tfrac12\sum t_{in}^{ef}\langle mn\|ef\rangle.\label{eq:Foo}
\end{align}
The remaining one-body terms are $\sum f_{me}T[m^\dagger e]$ from the Fock operator, $\tfrac12\sum\langle am\|ef\rangle a^\dagger T[m^\dagger fe]$ from $V_4$ and $\tfrac12\sum\langle mn\|ie\rangle T[m^\dagger n^\dagger e]\,i$ from $V_5$. All three multiply $a^\dagger i$, and none multiplies $m^\dagger e$. Hence $F_{me}=f_{me}$ and
\begin{equation}
F_{ai}=f_{ai}+\sum f_{me}t_{im}^{ae}+\tfrac12\sum\langle am\|ef\rangle t_{im}^{ef}-\tfrac12\sum\langle mn\|ie\rangle t_{mn}^{ae}.
\end{equation}

\subsection*{(d) Two-body elements}

Sort the two-body strings by the number of quasi-annihilators that survive.

\emph{Three or four survivors.} A two-body string formed with at least one group has at most two survivors, by the count in part (b). These blocks are therefore unchanged:
\begin{equation}
W_{mnef}=\langle mn\|ef\rangle,\qquad W_{amef}=\langle am\|ef\rangle,\qquad W_{mnie}=\langle mn\|ie\rangle.
\end{equation}

\emph{Two survivors.} These come from one pair in $V_6$. Of the six pairs, one is virtual, one is occupied and four are mixed:
\begin{align}
\tfrac14\sum\langle mn\|ef\rangle\{m^\dagger n^\dagger T[fe]\}&=\tfrac18\sum\langle mn\|ef\rangle t_{ij}^{ef}\{m^\dagger n^\dagger ji\},\\
\tfrac14\sum\langle mn\|ef\rangle\{T[m^\dagger n^\dagger]fe\}&=\tfrac18\sum\langle mn\|ef\rangle t_{mn}^{ab}\{a^\dagger b^\dagger fe\},\\
\sum\langle mn\|ef\rangle\{m^\dagger T[n^\dagger f]e\}&=\sum\langle mn\|ef\rangle t_{nj}^{fb}\{m^\dagger b^\dagger je\}.
\end{align}
Dividing by the block prefactors $\tfrac14$, $\tfrac14$ and $1$, and using $t_{nj}^{fb}=-t_{jn}^{fb}$, gives
\begin{align}
W_{mnij}&=\langle mn\|ij\rangle+\tfrac12\sum t_{ij}^{ef}\langle mn\|ef\rangle,\label{eq:Woooo}\\
W_{abef}&=\langle ab\|ef\rangle+\tfrac12\sum t_{mn}^{ab}\langle mn\|ef\rangle,\\
W_{mbej}&=\langle mb\|ej\rangle-\sum t_{jn}^{fb}\langle mn\|ef\rangle.\label{eq:Wring}
\end{align}

\emph{One survivor.} These come from a single operator in the $f_{me}$ block or from a pair in $V_4$ or $V_5$, where a mixed pair can be chosen in two ways. An occupied survivor gives
\begin{align}
\sum f_{me}\{m^\dagger T[e]\}&=\tfrac12\sum f_{me}t_{ij}^{eb}\{m^\dagger b^\dagger ji\},\\
\tfrac12\sum\langle am\|ef\rangle\{a^\dagger m^\dagger T[fe]\}&=\tfrac14\sum\langle mb\|ef\rangle t_{ij}^{ef}\{m^\dagger b^\dagger ji\},\\
\sum\langle mn\|ie\rangle\{m^\dagger T[n^\dagger e]i\}&=\sum\langle mn\|ie\rangle t_{nj}^{eb}\{m^\dagger b^\dagger ji\},
\end{align}
and a virtual survivor gives
\begin{align}
\sum f_{me}\{T[m^\dagger]e\}&=\tfrac12\sum f_{me}t_{jm}^{ab}\{a^\dagger b^\dagger je\},\\
\tfrac12\sum\langle mn\|ie\rangle\{T[m^\dagger n^\dagger]ei\}&=\tfrac14\sum\langle mn\|ej\rangle t_{mn}^{ab}\{a^\dagger b^\dagger je\},\\
\sum\langle am\|ef\rangle\{a^\dagger T[m^\dagger f]e\}&=\sum\langle am\|ef\rangle t_{mj}^{fb}\{a^\dagger b^\dagger je\}.
\end{align}
Both blocks have the prefactor $\tfrac12$. A coefficient $X$ thus contributes $P(ij)X$ to the first and $P(ab)X$ to the second, which is $2X$ when $X$ is already antisymmetric:
\begin{align}
W_{mbij}={}&\langle mb\|ij\rangle+\sum f_{me}t_{ij}^{eb}+\tfrac12\sum\langle mb\|ef\rangle t_{ij}^{ef}\nonumber\\
&+P(ij)\sum\langle mn\|ie\rangle t_{nj}^{eb},\\
W_{abej}={}&\langle ab\|ej\rangle+\sum f_{me}t_{jm}^{ab}+\tfrac12\sum\langle mn\|ej\rangle t_{mn}^{ab}\nonumber\\
&+P(ab)\sum\langle am\|ef\rangle t_{mj}^{fb}.
\end{align}

\emph{No survivor.} Each term has the form $\sum X_{abij}\,a^\dagger b^\dagger ji$ and contributes $P(ab)P(ij)X_{abij}$ to $W_{abij}$. The table follows from \eqref{eq:table} and $a^\dagger i\,b^\dagger j=a^\dagger b^\dagger ji$. Its last four rows cover the seven divisions of $V_6$ into two groups, and its last two rows use \eqref{eq:Fvv} and \eqref{eq:Foo}.
\begin{center}
\begin{tabular}{llcl}
Source & Groups & Choices & $X_{abij}$\\
\hline
$f_{ae}$ & $T[e]$ & 1 & $\tfrac12\sum f_{ae}t_{ij}^{eb}$\\
$f_{mj}$ & $T[m^\dagger]$ & 1 & $-\tfrac12\sum f_{mj}t_{im}^{ab}$\\
$V_1$ & $T[m^\dagger n^\dagger]$ & 1 & $\tfrac18\sum\langle mn\|ij\rangle t_{mn}^{ab}$\\
$V_2$ & $T[fe]$ & 1 & $\tfrac18\sum\langle ab\|ef\rangle t_{ij}^{ef}$\\
$V_3$ & $T[m^\dagger e]$ & 1 & $\sum\langle mb\|ej\rangle t_{im}^{ae}$\\
$V_6$ & $T[m^\dagger n^\dagger]\,T[fe]$ & 1 & $\tfrac1{16}\sum\langle mn\|ef\rangle t_{mn}^{ab}t_{ij}^{ef}$\\
$V_6$ & $T[m^\dagger e]\,T[n^\dagger f]$ & 2 & $\tfrac12\sum\langle mn\|ef\rangle t_{im}^{ae}t_{nj}^{fb}$\\
$V_6$ & $T[m^\dagger n^\dagger f]\,T[e]$ & 2 & $\tfrac12\sum(F_{ae}-f_{ae})t_{ij}^{eb}$\\
$V_6$ & $T[m^\dagger]\,T[n^\dagger fe]$ & 2 & $-\tfrac12\sum(F_{mj}-f_{mj})t_{im}^{ab}$
\end{tabular}
\end{center}
Combine row 1 with row 8, row 2 with row 9, row 3 with row 6 by \eqref{eq:Woooo}, and row 5 with row 7 by \eqref{eq:Wring}. The sum is
\begin{equation}
\begin{split}
W_{abij}={}&\langle ab\|ij\rangle+P(ab)\sum F_{ae}t_{ij}^{eb}-P(ij)\sum F_{mj}t_{im}^{ab}\\
&+\tfrac12\sum W_{mnij}t_{mn}^{ab}+\tfrac12\sum\langle ab\|ef\rangle t_{ij}^{ef}\\
&+\tfrac12P(ab)P(ij)\sum\bigl(\langle mb\|ej\rangle+W_{mbej}\bigr)t_{im}^{ae}.
\end{split}
\label{eq:Wres}
\end{equation}
This element is quadratic in the amplitudes, and all the other one- and two-body elements are at most linear.

\subsection*{(e) The singles block}

Let $\Phi_j^b=b^\dagger j\,\Phi$, a state with one particle and one hole. A string that connects two such states must conserve the numbers of particles and of holes. It must also annihilate at most one particle and at most one hole. This excludes $\bar H_{\ge3}$ and leaves the scalar and three kinds of string, which act as
\begin{equation}
\begin{aligned}
\{f^\dagger e\}\,\Phi_j^b&=\delta_{eb}\,\Phi_j^f,\\
\{m^\dagger n\}\,\Phi_j^b&=-n\,m^\dagger\,b^\dagger j\,\Phi=-\delta_{mj}\,\Phi_n^b,\\
\{m^\dagger f^\dagger ne\}\,\Phi_j^b&=f^\dagger n\,m^\dagger e\,b^\dagger j\,\Phi=\delta_{mj}\delta_{eb}\,\Phi_n^f .
\end{aligned}
\end{equation}
Multiply these by $F_{fe}$, $F_{mn}$ and $W_{mfen}$, sum, and project on $\Phi_i^a$. The result is
\begin{equation}
\boxed{A_{ia,jb}\equiv\langle\Phi_i^a|\bar H-E|\Phi_j^b\rangle=\delta_{ij}F_{ab}-\delta_{ab}F_{ji}+W_{jabi}}
\label{eq:A}
\end{equation}
where, by \eqref{eq:Wring},
\begin{equation}
W_{jabi}=\langle ja\|bi\rangle+\sum t_{in}^{af}\langle jn\|bf\rangle .
\label{eq:Wjabi}
\end{equation}
For $T=0$, the matrix $A$ reduces to that of $H-E_0$ among single excitations, which is configuration interaction with singles. The same argument for one hole or one particle gives the blocks for ionised and electron-attached states:
\begin{equation}
\langle\Phi|i^\dagger(\bar H-E)\,j|\Phi\rangle=-F_{ji},\qquad
\langle\Phi|a\,(\bar H-E)\,b^\dagger|\Phi\rangle=F_{ab}.
\end{equation}

Acting on $\Phi$, the strings without quasi-annihilators give $\langle\Phi_i^a|\bar H|\Phi\rangle=F_{ai}$ and $\langle\Phi_{ij}^{ab}|\bar H|\Phi\rangle=W_{abij}$, where $\Phi_{ij}^{ab}=a^\dagger b^\dagger ji\,\Phi$. The coupled-cluster doubles equations are $W_{abij}=0$, and the condition $F_{ai}=0$ is not among them. Being a similarity transform, $\bar H$ has the eigenvalues of $H$ in the space of all determinants. The matrix $A$ is one diagonal block of $\bar H-E$, so its eigenvalues omit the coupling to the other determinants.

These results hold for a Hamiltonian with one- and two-body terms, a finite orthonormal basis, a single-determinant reference and $T=T_2$ with any antisymmetric amplitudes.

\subsection*{(f) Butadiene in the PPP model}

\emph{Model.} Four electrons occupy four orthonormal $\pi$ orbitals on a planar trans chain with bond angles $2\pi/3$. The assumed parameters are a common bond length $d=1.4$~\AA, an on-site repulsion $U=11$~eV, and hopping elements $\beta_{12}=\beta_{34}=-2.6$~eV and $\beta_{23}=-2.2$~eV; the other $\beta_{\mu\nu}$ vanish. All numbers below belong to this model. With site operators $c_{\mu\sigma}$, site occupations $n_\mu$ and the assumed Ohno form of the repulsion,
\begin{equation}
\begin{aligned}
H&=\sum_{\mu<\nu}\sum_\sigma\beta_{\mu\nu}\bigl(c_{\mu\sigma}^\dagger c_{\nu\sigma}+c_{\nu\sigma}^\dagger c_{\mu\sigma}\bigr)+\tfrac12\sum_{\mu,\nu}\gamma_{\mu\nu}(n_\mu-1)(n_\nu-1),\\
\gamma_{\mu\nu}&=U\Bigl[1+\bigl(4\pi\varepsilon_0Ur_{\mu\nu}/e_0^2\bigr)^2\Bigr]^{-1/2},
\end{aligned}
\end{equation}
where $e_0$ is the elementary charge. The distances $r_{\mu\nu}=d$, $\sqrt3\,d$ and $\sqrt7\,d$ give $\gamma_{12}=\gamma_{23}=7.51$~eV, $\gamma_{13}=5.23$~eV and $\gamma_{14}=3.67$~eV.

\emph{Reference.} With $u=\sin\theta$ and $v=\cos\theta$, take as spatial orbitals the columns of
\begin{equation}
C=\frac1{\sqrt2}\begin{pmatrix}u&v&v&u\\ v&u&-u&-v\\ v&-u&-u&v\\ u&-v&v&-u\end{pmatrix},
\end{equation}
and occupy the first two doubly. The site density matrix then has $D_{\mu\mu}=1$, $D_{12}=D_{34}=\sin2\theta$, $D_{23}=-D_{14}=\cos2\theta$ and $D_{13}=D_{24}=0$. The Fock matrix in the site basis, $g_{\mu\nu}$, has a zero diagonal, because the one-electron term $U/2-\sum_\nu\gamma_{\mu\nu}$ cancels the mean field. Its other elements are $g_{\mu\nu}=\beta_{\mu\nu}-\tfrac12D_{\mu\nu}\gamma_{\mu\nu}$.

Orbitals 1 and 3 are even under reversal of the chain, and orbitals 2 and 4 are odd. The Fock elements between orbitals of opposite parity vanish by symmetry, and those between orbitals of equal parity vanish when
\begin{equation}
\tfrac12(g_{14}-g_{23})\sin2\theta+g_{12}\cos2\theta=0 .
\end{equation}
The root $\theta=0.6339$~rad gives canonical Hartree--Fock orbitals with energies $\epsilon_p$. There are four occupied spin orbitals, so the last term of \eqref{eq:bch} vanishes in this model.

\emph{Amplitudes.} Choose the amplitudes that solve $W_{abij}=0$ to first order in the two-body term of \eqref{eq:H}. By \eqref{eq:Wres} they are
\begin{equation}
t_{ij}^{ab}=\frac{\langle ab\|ij\rangle}{\epsilon_i+\epsilon_j-\epsilon_a-\epsilon_b}.
\end{equation}

\emph{Spin summation.} From here on the labels denote spatial orbitals, and $(pq|rs)=\sum_{\mu,\nu}C_{\mu p}C_{\mu q}\gamma_{\mu\nu}C_{\nu r}C_{\nu s}$. Define the $4\times4$ matrices
\begin{equation}
J_{ia,jb}=(ij|ab),\qquad K_{ia,jb}=(ia|jb),\qquad \tau_{ia,jb}=\frac{(ia|jb)}{\epsilon_i+\epsilon_j-\epsilon_a-\epsilon_b},
\end{equation}
and let a tilde exchange the virtual labels, $\tilde K_{ia,jb}=K_{ib,ja}$. For two spin-conserving excitations of equal spin, the quantities $\langle ij\|ab\rangle$, $t_{ij}^{ab}$ and $\langle ja\|bi\rangle$ are elements of $K-\tilde K$, $\tau-\tilde\tau$ and $K-J$. For excitations of opposite spin they are elements of $K$, $\tau$ and $K$.

In \eqref{eq:Fvv} and \eqref{eq:Foo} the equal-spin terms give $(\tau-\tilde\tau)K$ after relabelling, and the opposite-spin terms give $\tau K$. With $G=(2\tau-\tilde\tau)K$, these equations and \eqref{eq:E} become
\begin{equation}
F_{ab}=\epsilon_a\delta_{ab}-\sum_mG_{ma,mb},\qquad F_{ji}=\epsilon_i\delta_{ij}+\sum_eG_{ie,je},\qquad E-E_0=\operatorname{tr}G .
\end{equation}
The singlet is the sum of the spin-up and spin-down excitations, and the triplet with $M_S=0$ is their difference. The equal-spin and opposite-spin blocks therefore add for the singlet and subtract for the triplet. The sum in \eqref{eq:Wjabi} is a matrix product over the pair $(n,f)$, so \eqref{eq:A} gives
\begin{equation}
{}^1\!A=\Delta-J+2\bigl[(2\tau-\tilde\tau)(K-\tfrac12\tilde K)+K\bigr],\qquad
{}^3\!A=\Delta-J+\tilde\tau\tilde K,
\end{equation}
with $\Delta_{ia,jb}=\delta_{ij}F_{ab}-\delta_{ab}F_{ji}$.

\emph{Numbers.} The scalar is $E-E_0=-0.242$~eV. The occupied and virtual blocks of $F$ are diagonal by parity, with the following elements.
\begin{center}
\begin{tabular}{lcccc}
Orbital $p$ & 1 & 2 & 3 & 4\\
\hline
$\epsilon_p$ (eV) & $-7.868$ & $-5.094$ & $5.094$ & $7.868$\\
$F_{pp}$ (eV) & $-7.958$ & $-5.245$ & $5.245$ & $7.958$
\end{tabular}
\end{center}
The occupied elements are lowered and the virtual ones raised, because each term of the diagonal sums in \eqref{eq:Fvv} and \eqref{eq:Foo} is a squared integral over a negative denominator.

The excitations $2\to3$ and $1\to4$ are odd under reversal of the chain and decouple from the two even ones. In that order, their blocks are
\begin{equation}
{}^1\!A=\begin{pmatrix}5.759&-0.564\\ -0.558&9.523\end{pmatrix}\mathrm{eV},\qquad
{}^3\!A=\begin{pmatrix}3.255&-1.829\\ -1.814&8.168\end{pmatrix}\mathrm{eV}.
\end{equation}
Forming $\mathrm{e}^{-T}H\mathrm{e}^{T}$ directly as a matrix among all determinants with $M_S=0$ gives the same blocks. Neither block is symmetric, which is possible because $\mathrm{e}^{T}$ is not unitary. The singlet element for $2\to3$ is the sum of $5.535$~eV from $T=0$, a change of $0.304$~eV from $F$ and a change of $-0.080$~eV from $W$.

The lower eigenvalue of each $2\times2$ block is
\begin{equation}
\lambda=\tfrac12(A_{11}+A_{22})-\sqrt{\tfrac14(A_{11}-A_{22})^2+A_{12}A_{21}} .
\end{equation}
The table lists it with and without the amplitudes. The last column is the excitation energy of the lowest odd state of the same spin, from diagonalising $H$ among all determinants with $M_S=0$.
\begin{center}
\begin{tabular}{lccc}
State & $\lambda$ at $T=0$ (eV) & $\lambda$ with first-order $T$ (eV) & All determinants (eV)\\
\hline
Odd singlet & $5.46$ & $5.68$ & $5.80$\\
Odd triplet & $2.50$ & $2.65$ & $2.71$
\end{tabular}
\end{center}
In this model the transformation raises the lower odd eigenvalue of the singles block by $0.215$~eV for the singlet and by $0.153$~eV for the triplet.